# When Tunnelling Destroys Ferroelectric Order in a Mean-Field Ising Film

## Part I. The threshold and the absence of order above it

Suppose that the bulk critical tunnelling field, $6J$ in mean-field theory, is used to judge a thin film. A monolayer with tunnelling field $4.8J$ would then be predicted to become ferroelectric on cooling. The same mean-field theory, applied to the monolayer itself, gives no ferroelectric order at any temperature, because the missing neighbours weaken the collective field that must compete with tunnelling.

A second error can survive when the missing neighbours are counted correctly. Linearizing the equations about zero polarization shows where the disordered state becomes unstable to a small polarization. It does not exclude a separate solution with large polarization, reached by a jump. A statement that order is destroyed must exclude that solution too, along with stripes and other lateral patterns. The theorem below does both.

### Model and conventions

The film is cut from a simple-cubic lattice with (001) surfaces. A site is $i=(x,y,n)$, where $n=1,\dots,N$ numbers the layers. The lateral coordinates run over $L\times L$ sites with periodic boundaries and $L\geq3$, so that the four lateral neighbours are distinct. The two surfaces are free: a surface site has no neighbour outside the film.

Each site carries a dipole with two orientations, represented by the eigenvalues $\pm1$ of the Pauli matrix $\sigma^z_i$. Tunnelling between the orientations is represented by $\sigma^x_i$. The Hamiltonian is

$$H=-\frac J2\sum_{i,j}C_{ij}\sigma_i^z\sigma_j^z-\Omega\sum_i\sigma_i^x,\qquad J>0,\quad \Omega>0.$$

Here $C_{ij}=1$ for nearest neighbours and zero otherwise. The double sum meets every bond twice, and the factor $1/2$ restores one count per bond. Both $J$ and $\Omega$ are energies. An isolated spin has levels $\pm\Omega$, so its tunnel splitting is $2\Omega$.

Mean-field theory here means the restriction to product states $\rho=\bigotimes_i\rho_i$, with

$$\rho_i=\tfrac12(1+\mathbf r_i\cdot\boldsymbol\sigma_i),\qquad |\mathbf r_i|\leq1,\qquad m_i=r_i^z=\langle\sigma_i^z\rangle.$$

The quantity to be minimized is

$$F[\rho]=\mathrm{Tr}\,\rho H+kT\,\mathrm{Tr}\,\rho\ln\rho .$$

A **mean-field solution** is a product state in which each $\rho_i$ minimizes $F$ while the others are held fixed. A global minimum of $F$ over product states has this property. A solution is called ordered if at least one $m_i$ is nonzero. This definition admits metastable and laterally modulated order.

### Theorem

Define

$$\lambda_N=4+2\cos\frac{\pi}{N+1},\qquad \chi=\frac{\tanh(\Omega/kT)}{\Omega},$$

with $\chi=1/\Omega$ at $T=0$. An ordered mean-field solution exists if and only if

$$\chi J\lambda_N>1. \tag{1}$$

Consequently, no ordered solution exists at any temperature if and only if

$$\Omega\geq\Omega_c=J\left[4+2\cos\frac{\pi}{N+1}\right]. \tag{2}$$

For $\Omega<\Omega_c$, order exists for $0\leq T<T_c$, where

$$kT_c=\frac{\Omega}{\operatorname{artanh}(\Omega/\Omega_c)}. \tag{3}$$

Order is already absent at $\Omega=\Omega_c$, so it is not necessary to exceed the threshold. Part I proves that (1) is necessary. Part II proves that it is sufficient and derives (3).

### Why this free energy is minimized

For $T>0$, let $\rho_G=e^{-H/kT}/Z$ be the equilibrium state of the full Hamiltonian and $F_G=-kT\ln Z$ its free energy. Since $\ln\rho_G=-H/kT-\ln Z$,

$$F[\rho]-F_G=kT\,\mathrm{Tr}\,\rho(\ln\rho-\ln\rho_G).$$

Let $p_a$ and $|a\rangle$ be the eigenvalues and eigenvectors of $\rho$, and $q_b$ and $|b\rangle$ those of $\rho_G$. Then

$$\mathrm{Tr}\,\rho(\ln\rho-\ln\rho_G)=\sum_{ab}|\langle a|b\rangle|^2p_a\ln\frac{p_a}{q_b}
\geq\sum_{ab}|\langle a|b\rangle|^2(p_a-q_b)=0.$$

The inequality follows from $\ln u\geq1-1/u$ with $u=p_a/q_b$; a term with $p_a=0$ satisfies it because $0\geq-q_b$. The last sum vanishes because both sets of probabilities add to one. The best product state therefore gives the lowest upper bound on the true free energy that product states can provide. At $T=0$ the corresponding statement is the variational principle for the ground-state energy. This bounds a free energy. It does not by itself say on which side of the true critical field the mean-field threshold lies.

### Lemma 1: the self-consistency equation

Let

$$h_i=J\sum_jC_{ij}m_j,\qquad E_i=\sqrt{\Omega^2+h_i^2}.$$

Every mean-field solution satisfies

$$m_i=\frac{h_i}{E_i}\tanh\frac{E_i}{kT}, \tag{4}$$

with the hyperbolic tangent replaced by one at $T=0$.

**Proof.** In a product state, $\langle\sigma_i^z\sigma_j^z\rangle=m_im_j$ for different sites. Site $i$ occurs twice in the double sum, once as the first index and once as the second. Together with the factor $1/2$, its coupling energy is $-J\sum_jC_{ij}m_im_j=-h_im_i$. The field $h_i$ does not contain $m_i$, because $C_{ii}=0$. With the other spins fixed, the part of $F$ that depends on site $i$ is therefore

$$F_i=-\mathbf B_i\cdot\mathbf r_i-kT\,s(r_i),\qquad \mathbf B_i=(\Omega,0,h_i),\qquad r_i=|\mathbf r_i|.$$

The eigenvalues of $\rho_i$ are $(1\pm r_i)/2$, which gives the entropy function

$$s(r)=-\frac{1+r}{2}\ln\frac{1+r}{2}-\frac{1-r}{2}\ln\frac{1-r}{2}.$$

Its derivative is

$$s'(r)=-\frac12\ln\frac{1+r}{2}-\frac12+\frac12\ln\frac{1-r}{2}+\frac12
=-\operatorname{artanh}r.$$

For a given length $r_i$, the entropy is fixed and $-\mathbf B_i\cdot\mathbf r_i$ is smallest when $\mathbf r_i$ is parallel to $\mathbf B_i$. Since $|\mathbf B_i|=E_i$, it remains to minimize $-E_ir_i-kTs(r_i)$. Its derivative is $-E_i+kT\operatorname{artanh}r_i$, which increases from $-E_i$ at $r_i=0$ to infinity as $r_i\to1$. There is thus one minimum, at $r_i=\tanh(E_i/kT)$. At $T=0$ the function is $-E_ir_i$, and its minimum is at $r_i=1$. Hence

$$\mathbf r_i=\frac{\tanh(E_i/kT)}{E_i}(\Omega,0,h_i),$$

and the third component is (4). $\square$

Equation (4) describes a competition of directions. Tunnelling pulls the Bloch vector $\mathbf r_i$ towards $x$, and the neighbours pull it towards $z$. Even at zero temperature a finite tunnelling field leaves $|m_i|<1$. Heating also shortens the vector.

### Lemma 2: the response weakens as it grows

Write (4) as $m_i=f(h_i)$. For $h>0$, the function $f(h)$ is strictly increasing, while $f(h)/h$ is strictly decreasing and tends to $\chi$ as $h\to0$. In particular,

$$|f(h)|<\chi|h|\qquad\text{for }h\neq0. \tag{5}$$

**Proof.** At $T>0$, put $u=E/kT$. Then $f(h)/h=(kT)^{-1}\tanh u/u$, and

$$\frac{d}{du}\frac{\tanh u}{u}
=\frac{u-\sinh u\cosh u}{u^2\cosh^2u}<0.$$

The sign follows from $\sinh u\cosh u=\tfrac12\sinh2u>u$ for $u>0$. Since $E$ grows with $h>0$, the ratio $f(h)/h$ falls. Its limit at $h=0$, where $E=\Omega$, is $\chi$. For the slope, use

$$\frac{d}{dh}\frac hE=\frac{\Omega^2}{E^3},\qquad \frac{dE}{dh}=\frac hE,$$

to obtain

$$f'(h)=\frac{\Omega^2}{E^3}\tanh\frac E{kT}+\frac{h^2}{kTE^2}\,\mathrm{sech}^2\frac E{kT}>0.$$

At $T=0$, $f(h)/h=1/E$ and $f'(h)=\Omega^2/E^3$, with the same consequences. Since $f$ is odd, (5) also holds for negative $h$. $\square$

This lemma is what excludes a jump to strong order. A large polarization produces a large collective field, but each spin answers that field less efficiently than a small one.

### Lemma 3: the strongest collective mode

The eigenvalues of $C$ are

$$\lambda(k_x,k_y,p)=2\cos k_x+2\cos k_y+2\cos\frac{p\pi}{N+1},\qquad p=1,\dots,N, \tag{6}$$

where $k_x$ and $k_y$ are multiples of $2\pi/L$. For every real vector $m$,

$$\|Cm\|\leq\lambda_N\|m\|,\qquad \|m\|^2=\sum_im_i^2. \tag{7}$$

**Proof.** Try the vector $v_{xyn}=e^{i(k_xx+k_yy)}\sin(qn)$, where $i$ in the exponent is the imaginary unit. The two neighbours along $x$ multiply it by $e^{ik_x}+e^{-ik_x}=2\cos k_x$, and those along $y$ multiply it by $2\cos k_y$. Between layers,

$$\sin q(n+1)+\sin q(n-1)=2\cos q\,\sin qn.$$

At the first layer this identity contains a fictitious neighbour at $n=0$, which contributes zero because $\sin0=0$. At the last layer the fictitious neighbour is at $n=N+1$. It contributes zero if $q(N+1)=p\pi$. The choices $p=1,\dots,N$ give $N$ distinct values of $\cos q$, hence $N$ independent layer modes. Combined with the $L^2$ lateral Fourier modes, they form a complete set.

Each lateral cosine has magnitude at most one. Among the allowed layer modes, the largest magnitude of $\cos[p\pi/(N+1)]$ is $\cos[\pi/(N+1)]$. Hence no eigenvalue of $C$ exceeds $\lambda_N$ in magnitude, and $\lambda_N$ is attained at $k_x=k_y=0$, $p=1$. Because $C$ is real and symmetric, $m$ can be expanded in orthonormal eigenvectors with coefficients $c_\alpha$. Then

$$\|Cm\|^2=\sum_\alpha\lambda_\alpha^2|c_\alpha|^2
\leq\lambda_N^2\sum_\alpha|c_\alpha|^2=\lambda_N^2\|m\|^2.\qquad\square$$

The strongest mode is uniform within each layer and follows half a sine wave across the film. Its interlayer part is less than the bulk value 2 because the wave must vanish one spacing beyond each surface.

### Proof that order requires condition (1)

Assume an ordered solution. At least one $m_i$ is nonzero, and (4) then requires $h_i\neq0$ at that site. By (5), $m_i^2<\chi^2h_i^2$ there. Sites with $h_i=0$ have $m_i=0$ and contribute equality. Summing over sites and using (7),

$$\|m\|^2<\chi^2\|h\|^2=\chi^2J^2\|Cm\|^2\leq(\chi J\lambda_N)^2\|m\|^2.$$

Division by the positive number $\|m\|^2$ gives $\chi J\lambda_N>1$. This proves necessity.

If $\Omega\geq J\lambda_N$, then $\tanh(\Omega/kT)\leq1$ gives $\chi J\lambda_N\leq J\lambda_N/\Omega\leq1$ at every temperature. No ordered solution exists. $\square$

**Remark on temperature.** The single-spin response $\chi$ is largest at $T=0$. Heating populates the upper tunnelling level, whose response has the opposite sign. If the collective field cannot sustain itself at zero temperature, heating cannot help it in this model.

**Remark on imperfect films.** Suppose some bonds are missing or weaker, with strengths between zero and $J$. The magnitude of each collective field is then at most the corresponding component of $JC|m|$, where $|m|$ has entries $|m_i|$. The same proof still excludes order for $\Omega\geq J\lambda_N$. The film may lose order at a smaller field, so (2) need no longer be its sharp threshold. Bonds stronger than $J$ break this argument.

## Part II. Sharpness, transition temperature and a worked film

Part I considered $N$ layers with bond energy $J$ and tunnelling field $\Omega$. The mean orientation of spin $i$ is $m_i=f(h_i)$, where $h_i=J\sum_jC_{ij}m_j$ and $C$ is the neighbour matrix. The function is $f(h)=(h/E)\tanh(E/kT)$, with $E=\sqrt{\Omega^2+h^2}$. For $h>0$, $f$ increases and $f(h)/h$ decreases from $\chi=\tanh(\Omega/kT)/\Omega$. The largest eigenvalue of $C$ is $\lambda_N=4+2\cos[\pi/(N+1)]$. Order was shown to require $\chi J\lambda_N>1$.

### Proof that condition (1) is sufficient

Choose trial fields $h_i=\varepsilon u_i$, where $u$ is the normalized real eigenvector of $C$ with eigenvalue $\lambda_N$. Put each spin in the equilibrium state of $-\Omega\sigma_i^x-h_i\sigma_i^z$. These fields are trial parameters and need not yet be self-consistent.

The free energy of one such spin is $g(h_i)=-kT\ln[2\cosh(E_i/kT)]$. It includes the energy $-h_im_i$, which does not belong to the film Hamiltonian and must be added back. The film free energy is therefore

$$F=\sum_i[g(h_i)+h_im_i]-\frac J2\sum_{ij}C_{ij}m_im_j.$$

For small fields, $E_i=\Omega+h_i^2/(2\Omega)+O(h_i^4)$. Since $dg/dE=-\tanh(E/kT)$,

$$g(h_i)=g(0)-\tfrac12\chi h_i^2+O(h_i^4),\qquad m_i=\chi h_i+O(h_i^3).$$

At $T=0$, $g=-E$ and the same expansions hold. Substitution gives

$$\begin{aligned}
F-F_0&=\left(-\tfrac12\chi+\chi\right)\sum_ih_i^2-\frac J2\chi^2\sum_{ij}C_{ij}h_ih_j+O(\varepsilon^4)\\
&=\tfrac12\chi\varepsilon^2(1-\chi J\lambda_N)+O(\varepsilon^4).
\end{aligned}$$

Here $F_0$ is the free energy of the disordered solution. If $\chi J\lambda_N>1$, the trial state lies below it for sufficiently small $\varepsilon$. The function $F$ is continuous on the closed and bounded set of Bloch vectors, so it has a minimum, which lies below $F_0$. That minimum is a mean-field solution. It cannot have all $m_i=0$, since equation (4) and its companion for the $x$ component would then make it the disordered solution with free energy $F_0$. It is therefore ordered. $\square$

The two directions were also compared with direct minimization of the product-state free energy for $N=1$ to 4, with states uniform within layers. At $\Omega=1.02\Omega_c$ and $kT/J=0.3$, 1 and 3, the largest layer value of $|m|$ was below 0.01. At $\Omega=0.97\Omega_c$ and $kT/J=0.3$ it exceeded 0.05.

### The ordered state and its onset

The lowest state can be taken to have all $m_i\geq0$. Replacing each $m_i$ by $|m_i|$ leaves the tunnelling energy and entropy unchanged and cannot raise the energy of a bond. One positive $m_i$ makes the fields on its neighbours positive, and hence their $m_j$ positive. The film is connected, so every spin is then positive.

This positive solution is unique. Suppose that $m$ and $m'$ are two positive solutions and let $t$ be the largest value of $m_i/m'_i$. If $t>1$, then at the site where it occurs $h_i\leq th'_i$, and Lemma 2 gives

$$m_i=f(h_i)\leq f(th'_i)<tf(h'_i)=tm'_i.$$

This contradicts $m_i=tm'_i$. Hence $t\leq1$. Exchanging the two solutions gives the reverse inequality, so they coincide. Lateral translation turns the positive solution into another positive solution, which must be the same one. It is therefore uniform within every layer.

The onset is continuous. Take ordered solutions approaching a point where $\chi J\lambda_N=1$. Because $|m_i|\leq1$, every sequence of them has a convergent subsequence, whose limit satisfies (4) at that point. Part I permits no nonzero solution there, so every such limit is zero. The ordered solutions therefore shrink to zero at the boundary.

### Transition temperature and limits

At the boundary, $\chi J\lambda_N=1$ becomes

$$\tanh\frac{\Omega}{kT_c}=\frac{\Omega}{J\lambda_N}=\frac{\Omega}{\Omega_c}.$$

For $\Omega<\Omega_c$, taking the inverse hyperbolic tangent gives (3). The left side falls as $T$ rises, so order lies below $T_c$.

For weak tunnelling, $\operatorname{artanh}u\approx u$, and $kT_c\to J\lambda_N$. Near the threshold, put $\delta=1-\Omega/\Omega_c$. Then

$$\operatorname{artanh}(1-\delta)=\frac12\ln\frac{2-\delta}{\delta},\qquad
kT_c\approx\frac{2\Omega}{\ln(2/\delta)}\quad(\delta\ll1).$$

The transition temperature reaches zero logarithmically. A film slightly below the threshold can therefore have a substantial mean-field $T_c$.

The thresholds are $4J$ for a monolayer, $5J$ for a bilayer and $6J$ in the bulk limit. With $q=\pi/(N+1)$,

$$6J-\Omega_c=2J(1-\cos q)=4J\sin^2(q/2)\approx\frac{\pi^2J}{(N+1)^2}\qquad(N\gg1).$$

If $4\leq\Omega/J<6$, solving $\Omega<J\lambda_N$ for the thickness gives

$$N>\frac{\pi}{\arccos[(\Omega/J-4)/2]}-1. \tag{8}$$

Below $4J$ every thickness orders at low temperature; at $6J$ or above none does.

The numerical factor depends on the spin convention. For $S=\sigma/2$ and $H=-J'\sum_{\langle ij\rangle}S_i^zS_j^z-\Omega'\sum_iS_i^x$, one has $J=J'/4$ and $\Omega=\Omega'/2$. The condition $\Omega\geq J\lambda_N$ then becomes $\Omega'\geq J'\lambda_N/2$.

### Worked example

Take $J=2.5$ meV, $\Omega=12$ meV and a site spacing $a=0.46$ nm. Full alignment is assigned a polarization of 5 µC/cm². These are round values, roughly in the regime of hydrogen-bonded KH$_2$PO$_4$, where proton tunnelling matters. The polarization lies in the film plane.

The ratio $\Omega/J=4.8$ gives $\arccos0.4=1.159$ in (8), so order requires $N>1.71$. The monolayer threshold is $4\times2.5=10$ meV, below the tunnelling field. The bilayer threshold is $5\times2.5=12.5$ meV, above it. The thinnest ordered film in this model therefore has two layers, or 0.92 nm when each layer is assigned the thickness $a$.

With $k=0.08617$ meV/K, $\Omega/k=139.3$ K. For the bilayer, $\Omega/\Omega_c=0.96$ and

$$T_c=\frac{139.3\ \mathrm K}{\operatorname{artanh}0.96}=\frac{139.3\ \mathrm K}{1.946}\approx72\ \mathrm K.$$

The bulk ratio is 0.8, which gives 127 K. Three, five and ten layers give 99, 115 and 123 K.

In the monolayer, bilayer and bulk, all sites have the same number of neighbours, $\lambda$. At $T=0$ the ordered solution has $h=J\lambda m$, and (4) becomes $E=J\lambda$. Thus

$$m=\sqrt{1-\left(\frac{\Omega}{J\lambda}\right)^2}.$$

The bilayer has $m=\sqrt{1-0.96^2}=0.28$, or 1.4 µC/cm². The bulk has $m=0.60$, or 3.0 µC/cm². In the three-layer film the surface and centre values are 2.04 and 2.56 µC/cm².

The surface must be the weaker layer here. If the centre value $m_2$ did not exceed the surface value $m_1$, Lemma 2 would require $h_2/m_2\leq h_1/m_1$, because $h/f(h)$ increases with $h$ and $f$ preserves order. This means $4+2m_1/m_2\leq4+m_2/m_1$. The left side would be at least 6 and the right side at most 5, a contradiction.

To represent deuteration, reduce $\Omega$ to 3 meV while holding $J$ and the geometry fixed. The monolayer then orders below 112 K, and the bulk value rises to 172 K. The remaining values are in the numerical output.

### Corrections for the same numbers

**Correlations.** Small clusters were solved in their exact ground states, with bonds leaving the cluster replaced by a mean field. A four-site square represented the monolayer, and an eight-site cube represented the bilayer and bulk. The onset is where $z_{\rm out}J\chi_{\rm cl}=1$, with $z_{\rm out}$ the number of outer bonds per site and $\chi_{\rm cl}$ the response per site. The thresholds became $3.68J$, $4.59J$ and $5.68J$, instead of $4J$, $5J$ and $6J$. They are lower by about 8%, 8% and 5%, relative to the single-site values. They are estimates that have not converged in cluster size, not thresholds of the full Hamiltonian. A $3\times3$ and a $4\times4$ cluster lower the monolayer value to $3.54J$ and $3.47J$, and $3\times2\times2$ clusters lower the bilayer and bulk values to $4.54J$ and $5.63J$. Quantum Monte Carlo places the thresholds of the full Hamiltonian near $3.04J$ for the square lattice and $5.16J$ for the simple-cubic lattice, about 24% and 14% below single-site mean field. For three layers a $2\times2\times3$ cluster gives $4.97J$, only $0.17J$ above $4.8J$, so order in that film is not established either. Since $4.8J$ exceeds $4.59J$, the bilayer loses its order in this estimate, while the bulk retains it.

**Depolarization.** Take a background permittivity of 5. A saturated polarization normal to an uncompensated film would produce a field of magnitude $P/(5\varepsilon_0)=11.3$ MV/cm. This is a nominal value, above the breakdown field of most dielectrics, and serves only to measure the electrostatic cost. For the site dipole $\mu=Pa^3=0.0304\,e\,$nm, the corresponding energy is 34 meV, against a bulk collective field of 15 meV at saturation. Both scale with $m$, so uniform normal order is suppressed for these inputs. This is why the example uses in-plane polarization.

**Long-range dipolar coupling.** In a uniform background, the coupling scale is $D=\mu^2/(4\pi\varepsilon_0\,5a^3)=2.73$ meV. For uniform in-plane dipoles, the sum of $(3x^2-r^2)/r^5$, in units of the spacing, is 4.517 within one plane and 4.189 in bulk. The dipolar part of the bulk coupling is thus 11.4 meV. Holding the bulk total at 15 meV leaves a short-range bond energy of $(15-11.44)/6\approx0.59$ meV. The monolayer total is then

$$4(0.59)+4.517(2.73)\approx14.7\ \mathrm{meV},$$

above the tunnelling field of 12 meV. The monolayer now orders, with an instability of the disordered state at about 122 K. This reverses the nearest-neighbour verdict, but only within a range of the assumed permittivity. At 5 the uniform mode is the first to become unstable. Above about 11.8 the monolayer total falls below 12 meV and the monolayer stays disordered. Below about 4.6 a striped pattern, alternating between neighbouring chains, becomes unstable before the uniform one, and at 4.5 the bulk also prefers an alternating pattern. The dipolar sum within one plane slightly exceeds the bulk sum, so thinning to a monolayer does not weaken this coupling; the thickness effect in (2) relies on coupling lost at the surfaces.

**Surface coupling and bias.** With nearest-neighbour coupling alone, monolayer order returns if its in-plane bond energy exceeds $12/4=3$ meV, an increase of 20%. A built-in longitudinal field $b$ adds $b$ to every $h_i$. Then $m=0$ is no longer a solution, and the sharp threshold for spontaneous order does not apply.

### Relation to the real material

KH$_2$PO$_4$ becomes ferroelectric at roughly 120 K, with a low-temperature polarization of roughly 5 µC/cm², and deuteration raises its transition to roughly 220 K. The example's bulk temperature of 127 K is close because the inputs were chosen in that regime. Its bulk polarization of 3.0 µC/cm² is low. Its deuterated value of 172 K is also too low: at fixed $J$, even $\Omega\to0$ gives only $6J/k=174$ K. Changing tunnelling alone therefore does not account for the real isotope shift with these parameters. The real crystal is not simple cubic, and its proton arrangements have correlations absent here. Its transition is weakly first order, whereas the onset in this model is always continuous. For in-plane polarization and a background permittivity of 5, dipolar coupling moves the monolayer threshold from 10 to 14.7 meV, the largest shift sized above. At a permittivity of 12 the shift is only 2.0 meV, less than the lowering of about 2.4 meV that full correlations cause in the nearest-neighbour monolayer. Neither the disordered monolayer nor the two-layer limit is a prediction for KH$_2$PO$_4$. At 300 K, 2.4 times the model's bulk $T_c$, none of the example films has spontaneous polarization. As a design rule, (8) requires dominant nearest-neighbour coupling, bonds and tunnelling unchanged at the surfaces, no longitudinal bias and a justified mean-field approximation.

## Computed values

```
Round inputs, rough KH2PO4-like regime
bond energy J = 2.50 meV
tunnelling field, H case = 12.00 meV
tunnelling field, D case = 3.00 meV
H-case field / J = 4.800
site spacing = 0.46 nm
saturated polarization = 5.00 uC/cm2
background permittivity = 5.0
Films: threshold; Tc of H and D cases; mean P of H case at 0 K
N=1 (0.46 nm): 10.000 meV; 0.0 K; 112.5 K; 0.00 uC/cm2
N=2 (0.92 nm): 12.500 meV; 71.6 K; 142.2 K; 1.40 uC/cm2
N=3 (1.38 nm): 13.536 meV; 99.1 K; 154.5 K; 2.21 uC/cm2
N=5 (2.30 nm): 14.330 meV; 114.9 K; 163.8 K; 2.57 uC/cm2
N=10 (4.60 nm): 14.797 meV; 123.3 K; 169.3 K; 2.78 uC/cm2
bulk: 15.000 meV; 126.8 K; 171.7 K; 3.00 uC/cm2
H case orders for N above 1.710
thinnest ordered H film = 2 layers
N=3 at 0 K: surface P = 2.04 uC/cm2
N=3 at 0 K: centre P = 2.56 uC/cm2
Neglected: correlations (threshold / J)
monolayer: mean field 4.000, cluster 3.678
bilayer: mean field 5.000, cluster 4.594
bulk: mean field 6.000, cluster 5.675
Neglected: electrostatics
site dipole = 0.0304 e nm
depolarizing field, normal P = 11.29 MV/cm
its energy per dipole = 34.31 meV
dipolar energy scale = 2.730 meV
lattice sums: plane 4.5168, bulk 4.1888
dipolar part of bulk coupling = 11.44 meV
short-range J left at fixed bulk total = 0.594 meV
monolayer threshold with dipoles = 14.71 meV
monolayer Tc with dipoles, H case = 121.7 K
Neglected: surface change; temperature of use
in-plane J to restore monolayer order > 3.00 meV
strengthening needed = 20.0 percent
300 K / bulk Tc of H case = 2.37
```
